# Why J-aggregates radiate faster, and what limits the gain: test program

```python
"""
Result under test, for nearest-neighbour coupling: the lowest exciton of an
open J-aggregate chain has
F_1 = 2/(N+1) * cot(pi/(2(N+1)))**2 -> 8(N+1)/pi**2 monomer strengths,
and radiates at gamma_0 * F_1 * (omega_1/omega_0)**3 if the chain is short
compared with the wavelength. Site disorder stops the growth of S with N at
a length proportional to (|J|/sigma)**(2/3).

Only the results labelled all-pair coupling go beyond nearest neighbours. Point
dipoles couple all pairs, which for the example's inputs roughly doubles the
capped S and more than doubles the N = 20 gap. The gap, thermal, disorder and
capped-lifetime values printed here therefore belong to the nearest-neighbour
model.

Symbols: N monomers, J nearest-neighbour coupling, sigma standard deviation
of the Gaussian site energies, F strength (squared sum of site amplitudes),
S = sum(F**2)/sum(F) mean strength after weak broadband excitation,
P participation number 1/sum(amplitude**4), gamma_0 monomer radiative rate.
Energies are in cm^-1 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(2718)


def chain(site_energies, coupling):
    """Energies, eigenvectors and strengths of an open chain."""
    n = len(site_energies)
    energy, vec = eigh_tridiagonal(site_energies, np.full(n - 1, coupling))
    return energy, vec, vec.sum(axis=0)**2


def strength_formula(n, k):
    """Closed-form strength of clean exciton k."""
    if k % 2 == 0:
        return 0.0
    return 2 / (n + 1) / np.tan(np.pi * k / (2 * (n + 1)))**2


def ensemble(n, disorder_ratio, samples):
    """Disorder averages: S, its standard error, lowest-state F, weighted P."""
    s_values, low_values, p_values = [], [], []
    for _ in range(samples):
        _, vec, f = chain(disorder_ratio * rng.standard_normal(n), -1.0)
        s_values.append(np.sum(f**2) / np.sum(f))
        low_values.append(f[0])
        participation = 1 / np.sum(vec**4, axis=0)
        p_values.append(np.sum(f**2 * participation) / np.sum(f**2))
    error = np.std(s_values, ddof=1) / np.sqrt(samples)
    return np.mean(s_values), error, np.mean(low_values), np.mean(p_values)


# Inputs of the worked example
N = 20
dipole_debye = 10.0
spacing = 1.2e-9
wavelength = 600e-9
sigma = 100.0

dipole = dipole_debye * 1e-21 / const.c
joule_per_cm = const.h * const.c * 100
E0 = 0.01 / wavelength
J = -2 * dipole**2 / (4 * np.pi * const.epsilon_0 * spacing**3) / joule_per_cm
omega0 = 2 * np.pi * const.c / wavelength
gamma0 = omega0**3 * dipole**2 / (
    3 * np.pi * const.epsilon_0 * const.hbar * const.c**3)

# Clean chain: diagonalization against closed forms
for n in (5, 10, 20, 21):
    energy, vec, f = chain(np.zeros(n), J)
    ks = np.arange(1, n + 1)
    assert np.allclose(energy, 2 * J * np.cos(np.pi * ks / (n + 1)), atol=1e-8)
    assert np.allclose(f, [strength_formula(n, k) for k in ks], atol=1e-9)
    assert abs(f.sum() - n) < 1e-9
    series = 8 * (n + 1) / np.pi**2 - 4 / (3 * (n + 1))
    assert abs(f[0] - series) < 0.5 / (n + 1)**3

energy, vec, f = chain(np.zeros(N), J)
F1 = f[0]
E1 = E0 + energy[0]
gap = energy[1] - energy[0]
gap_estimate = 3 * np.pi**2 * abs(J) / (N + 1)**2
assert abs(gap / gap_estimate - 1) < 0.02  # next order is (pi/(N+1))**2

# Positive coupling puts a nearly dark state at the bottom
n_odd = 21
F_H = chain(np.zeros(n_odd), -J)[2][0]
assert abs(F_H / (np.pi**2 / (2 * (n_odd + 1)**3)) - 1) < 0.01

# A ring supports the uniform state and gathers the full strength
ring = np.diag(np.full(N - 1, J), 1)
ring[0, -1] = J
ring = ring + ring.T
F_ring = np.linalg.eigh(ring)[1][:, 0].sum()**2
assert abs(F_ring - N) < 1e-8

# Point-dipole coupling between all pairs
def long_range_strength(n):
    distance = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
    matrix = np.zeros((n, n))
    matrix[distance > 0] = J / distance[distance > 0]**3.0
    return np.linalg.eigh(matrix)[1][:, 0].sum()**2


F_long = long_range_strength(N)
F_long_200 = long_range_strength(200)
assert 0.80 < F_long / (N + 1) < 0.90
assert 0.80 < F_long_200 / 201 < 0.90


# Golden-rule emission by integration over photon directions
def emission_rate(amplitudes, omega):
    u, weight = np.polynomial.legendre.leggauss(200)
    position = spacing * np.arange(len(amplitudes))
    phase = np.exp(-1j * omega / const.c * np.outer(u, position))
    field_squared = np.abs(phase @ amplitudes)**2
    angular = 2 * np.pi * np.sum(weight * (1 - u**2) * field_squared)
    prefactor = omega**3 * dipole**2 / (
        8 * np.pi**2 * const.epsilon_0 * const.hbar * const.c**3)
    return prefactor * angular


omega1 = omega0 * E1 / E0
frequency_factor = (E1 / E0)**3
gamma1 = gamma0 * F1 * frequency_factor
assert abs(emission_rate(np.ones(1), omega0) / gamma0 - 1) < 1e-10
finite_length_loss = ((omega1 / const.c * (N + 1) * spacing)**2 / 5
                      * (0.25 - 2 / np.pi**2))
gamma_integrated = emission_rate(vec[:, 0], omega1)
assert abs(gamma_integrated / gamma1 - (1 - finite_length_loss)) < 2e-5

energy_1000, vec_1000, f_1000 = chain(np.zeros(1000), J)
omega_1000 = omega0 * (E0 + energy_1000[0]) / E0
short_limit = gamma0 * f_1000[0] * (omega_1000 / omega0)**3
long_chain_ratio = emission_rate(vec_1000[:, 0], omega_1000) / short_limit
assert long_chain_ratio < 0.7

# Decay through one common radiation channel, including exciton mixing
width0 = gamma0 / (2 * np.pi * const.c * 100)
H_clean = np.diag(np.full(N - 1, J), 1) + np.diag(np.full(N - 1, J), -1)
complex_energy = np.linalg.eigvals(H_clean - 0.5j * width0 * np.ones((N, N)))
lowest = complex_energy[np.argmin(complex_energy.real)]
assert abs(-2 * lowest.imag / width0 / F1 - 1) < 1e-5
assert width0 * F1 < 0.01 * gap


# Thermal averages in clean chains
def thermal_strength(energies, strengths, temperature):
    kt = const.k * temperature / joule_per_cm
    boltzmann = np.exp(-(energies - energies.min()) / kt)
    return np.sum(boltzmann * strengths) / np.sum(boltzmann)


F_10K = thermal_strength(energy, f, 10.0)
F_300K = thermal_strength(energy, f, 300.0)
F_300K_long = thermal_strength(energy_1000, f_1000, 300.0)
kT_300 = const.k * 300 / joule_per_cm
F_thermal_formula = np.sqrt(4 * np.pi * abs(J) / kT_300)
# The parabolic band approximation costs a few percent at this temperature.
assert abs(F_300K_long / F_thermal_formula - 1) < 0.04

# Disorder mixing and the length estimate
mixing = sigma * np.sqrt(np.sum(vec[:, 0]**2 * vec[:, 1]**2))
assert abs(mixing / (sigma / np.sqrt(N + 1)) - 1) < 1e-9
ratio = sigma / abs(J)
ell = ratio**(-2 / 3)
N_star = (3 * np.pi**2 / ratio)**(2 / 3) - 1

f_200 = chain(np.zeros(200), -1.0)[2]
assert abs(np.sum(f_200**2) / 200 / (2 * 201 / 3) - 1) < 0.02

# Growth with N at the example's disorder
sizes = (10, 20, 40, 80, 160, 320)
sample_counts = (400, 400, 300, 200, 150, 100)
table = {}
for n, samples in zip(sizes, sample_counts):
    f_clean = chain(np.zeros(n), -1.0)[2]
    table[n] = (np.sum(f_clean**2) / n,) + ensemble(n, ratio, samples)
assert table[10][1] > 0.8 * table[10][0]
assert 0.85 < table[320][1] / table[160][1] < 1.2
assert table[320][0] / table[160][0] > 1.9
assert table[320][3] < 1.15 * table[80][3]
assert table[320][4] < 1.3 * table[160][4]
S_cap = table[320][1]
N_equivalent = 1.5 * S_cap - 1
assert 0.4 < N_equivalent / N_star < 2.5  # an order-of-magnitude estimate

# Scaling of the cap at a fixed number of disorder lengths per chain
scaling_ratios = np.array([0.05, 0.1, 0.2])
scaling = []
for r in scaling_ratios:
    n = int(round(50 * r**(-2 / 3)))
    scaling.append((n,) + ensemble(n, r, 150)[:2])
S_scaling = np.array([row[1] for row in scaling])
exponent = np.polyfit(np.log(scaling_ratios), np.log(S_scaling), 1)[0]
# Tolerance covers sampling noise and lattice corrections to the continuum.
assert abs(exponent + 2 / 3) < 0.08

# Output
print(f"monomers N = {N}")
print(f"dipole = {dipole_debye:.1f} D; spacing = {spacing*1e9:.1f} nm")
print(f"monomer wavelength = {wavelength*1e9:.0f} nm")
print(f"monomer energy = {E0:.1f} cm^-1")
print(f"coupling J = {J:.1f} cm^-1")
print(f"disorder sigma = {sigma:.0f} cm^-1; sigma/|J| = {ratio:.4f}")
print(f"asymptotic coefficient 8/pi^2 = {8/np.pi**2:.4f}")
print(f"F_1 = {F1:.3f}; 8(N+1)/pi^2 = {8*(N+1)/np.pi**2:.3f}")
print(f"F_3 = {f[2]:.3f}; sum of all F = {f.sum():.3f}")
print(f"ring, lowest-state F = {F_ring:.3f}")
print(f"J > 0, N = {n_odd}: lowest-state F = {F_H:.3e}")
print(f"all-pair coupling, N = 20: F/(N+1) = {F_long/(N+1):.4f}")
print(f"all-pair coupling, N = 200: F/(N+1) = {F_long_200/201:.4f}")
print(f"band-edge energy = {E1:.1f} cm^-1")
print(f"gap E_2-E_1 = {gap:.2f} cm^-1; estimate = {gap_estimate:.2f} cm^-1")
print(f"monomer rate = {gamma0:.4e} s^-1")
print(f"monomer lifetime = {1e9/gamma0:.3f} ns")
print(f"frequency factor = {frequency_factor:.4f}")
print(f"chain rate = {gamma1:.4e} s^-1")
print(f"chain lifetime = {1e9/gamma1:.4f} ns")
print(f"rate ratio chain/monomer = {gamma1/gamma0:.3f}")
print(f"finite-length loss, N = 20: {100*finite_length_loss:.4f} percent")
print(f"N = 1000: rate/short-chain formula = {long_chain_ratio:.3f}")
print(f"radiative width of chain = {width0*F1*frequency_factor:.5f} cm^-1")
print(f"thermal F, N = 20: {F_10K:.3f} at 10 K; {F_300K:.3f} at 300 K")
print(f"thermal F, N = 1000, 300 K: {F_300K_long:.3f}")
print(f"long-chain thermal formula, 300 K: {F_thermal_formula:.3f}")
print(f"kT at 300 K = {kT_300:.1f} cm^-1")
print(f"rms disorder mixing, N = 20: {mixing:.2f} cm^-1")
print(f"disorder length ell = {ell:.3f} sites")
print(f"mixing-gap estimate N* = {N_star:.1f} sites")
print("disorder table: N, clean S, S, error, lowest F, P")
for n in sizes:
    clean, s, err, low, part = table[n]
    print(f"{n:4d} {clean:8.2f} {s:7.2f} {err:5.2f} {low:7.2f} {part:7.2f}")
print(f"clean-chain length with capped S = {N_equivalent:.1f} sites")
print(f"capped lifetime estimate = {1e9/(gamma0*S_cap*frequency_factor):.3f} ns")
print("scaling table: sigma/|J|, N, S, error, S/ell")
for r, (n, s, err) in zip(scaling_ratios, scaling):
    print(f"{r:.2f} {n:4d} {s:7.2f} {err:5.2f} {s*r**(2/3):6.3f}")
print(f"fitted exponent of S against sigma = {exponent:.3f}")
print("checks complete")
```

Running it gives:

```
monomers N = 20
dipole = 10.0 D; spacing = 1.2 nm
monomer wavelength = 600 nm
monomer energy = 16666.7 cm^-1
coupling J = -582.7 cm^-1
disorder sigma = 100 cm^-1; sigma/|J| = 0.1716
asymptotic coefficient 8/pi^2 = 0.8106
F_1 = 16.959; 8(N+1)/pi^2 = 17.022
F_3 = 1.828; sum of all F = 20.000
ring, lowest-state F = 20.000
J > 0, N = 21: lowest-state F = 4.650e-04
all-pair coupling, N = 20: F/(N+1) = 0.8333
all-pair coupling, N = 200: F/(N+1) = 0.8295
band-edge energy = 15514.4 cm^-1
gap E_2-E_1 = 38.76 cm^-1; estimate = 39.12 cm^-1
monomer rate = 1.4519e+08 s^-1
monomer lifetime = 6.887 ns
frequency factor = 0.8066
chain rate = 1.9861e+09 s^-1
chain lifetime = 0.5035 ns
rate ratio chain/monomer = 13.679
finite-length loss, N = 20: 0.0572 percent
N = 1000: rate/short-chain formula = 0.464
radiative width of chain = 0.01054 cm^-1
thermal F, N = 20: 16.895 at 10 K; 5.471 at 300 K
thermal F, N = 1000, 300 K: 5.774
long-chain thermal formula, 300 K: 5.926
kT at 300 K = 208.5 cm^-1
rms disorder mixing, N = 20: 21.82 cm^-1
disorder length ell = 3.238 sites
mixing-gap estimate N* = 30.0 sites
disorder table: N, clean S, S, error, lowest F, P
  10     7.82    7.18  0.04    8.38    6.63
  20    14.57   10.70  0.11   13.75    9.92
  40    27.95   12.89  0.19   17.24   12.12
  80    54.64   14.26  0.18   17.14   13.97
 160   107.99   14.95  0.17   16.81   15.14
 320   214.66   14.96  0.14   14.43   15.56
clean-chain length with capped S = 21.4 sites
capped lifetime estimate = 0.571 ns
scaling table: sigma/|J|, N, S, error, S/ell
0.05  368   34.13  0.38  4.631
0.10  232   21.19  0.23  4.564
0.20  146   13.64  0.17  4.664
fitted exponent of S against sigma = -0.662
checks complete
```
